# Second-order Jahn–Teller curvature and the shapes of BH3, NH3 and PH3: a numerical check

```python
"""Second-order Jahn-Teller curvature of planar XH3 molecules.

Result under test, for the umbrella angle theta (elevation of the three
X-H bonds above the plane, bond length r fixed), at theta = 0:
    K = <0|H''|0> - 2 sum_n <n|H'|0>^2 / (E_n - E_0) = rigid - relaxation
H(theta): valence full-CI matrix in an orthonormal basis following the nuclei.
Primes are derivatives with respect to theta; |n> are the planar eigenstates.
Model: STO-3G basis, core orbitals taken from the free closed-shell ion core.
Atomic units; curvatures in hartree/rad^2.
"""
from functools import lru_cache
import numpy as np
from scipy import constants
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar
from pyscf import gto, scf, fci

N_ORB = 7            # valence orbitals: s, px, py, pz of X and three H 1s
PZ = 3               # position of pz among them
STEP = 0.02          # angular step of the finite differences, rad
KJ_PER_MOL = (constants.physical_constants["Hartree energy"][0]
              * constants.N_A / 1000)


def hydrogen_positions(r, theta):
    phi = 2 * np.pi * np.arange(3) / 3
    return r * np.column_stack([np.cos(theta) * np.cos(phi),
                                np.cos(theta) * np.sin(phi),
                                np.full(3, np.sin(theta))])


def build_molecule(symbol, r, theta, basis):
    atoms = [(symbol, (0.0, 0.0, 0.0))]
    atoms += [("H", tuple(p)) for p in hydrogen_positions(r, theta)]
    return gto.M(atom=atoms, basis=basis, unit="Bohr", spin=None, verbose=0)


@lru_cache(maxsize=None)
def ion_core_orbitals(symbol):
    pairs = 5 if symbol == "P" else 1
    ion = gto.M(atom=[(symbol, (0.0, 0.0, 0.0))], basis="sto-3g",
                charge=gto.charge(symbol) - 2 * pairs, verbose=0)
    return scf.RHF(ion).run(conv_tol=1e-12).mo_coeff[:, :pairs]


def lowdin(vectors, overlap):
    values, rotation = np.linalg.eigh(vectors.T @ overlap @ vectors)
    return vectors @ (rotation / np.sqrt(values)) @ rotation.T


def project_out(vectors, removed, overlap):
    return vectors - removed @ (removed.T @ overlap @ vectors)


def valence_integrals(symbol, r, theta, frame="symmetric"):
    """Constant energy, one- and two-electron integrals of the valence space."""
    mol = build_molecule(symbol, r, theta, "sto-3g")
    overlap = mol.intor("int1e_ovlp")
    one = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    two = mol.intor("int2e")
    ion_core = ion_core_orbitals(symbol)
    core = np.zeros((mol.nao, ion_core.shape[1]))
    core[:ion_core.shape[0]] = ion_core
    shell = "3" if symbol == "P" else "2"
    chosen = [i for i, label in enumerate(mol.ao_labels(fmt=None))
              if label[0] > 0 or label[2].startswith(shell)]
    valence = project_out(np.eye(mol.nao)[:, chosen], core, overlap)
    if frame == "symmetric":
        orbitals = lowdin(valence, overlap)
    else:            # central atom first, hydrogens made orthogonal to it
        central = lowdin(valence[:, :4], overlap)
        outer = project_out(valence[:, 4:], central, overlap)
        orbitals = np.hstack([central, lowdin(outer, overlap)])
    density = 2 * core @ core.T
    field = (np.einsum("pqrs,rs->pq", two, density)
             - 0.5 * np.einsum("prsq,rs->pq", two, density))
    constant = mol.energy_nuc() + np.sum(density * (one + 0.5 * field))
    for _ in range(4):
        two = np.tensordot(two, orbitals, axes=(0, 0))
    return constant, orbitals.T @ (one + field) @ orbitals, two


def ground_energy(symbol, pairs, r, theta):
    constant, one, two = valence_integrals(symbol, r, theta)
    solver = fci.direct_spin1.FCI()
    solver.verbose = 0
    solver.conv_tol = 1e-12
    solver.max_cycle = 200
    solver.pspace_size = 200
    return float(solver.kernel(one, two, N_ORB, (pairs, pairs),
                               ecore=constant)[0])


def even_curvature(value_0, value_1, value_2):
    """Second derivative of an even function from 0, STEP and 2*STEP."""
    near = 2 * (value_1 - value_0) / STEP**2
    far = 2 * (value_2 - value_0) / (2 * STEP)**2
    return (4 * near - far) / 3


def energy_curvature(symbol, pairs, r):
    return even_curvature(*[ground_energy(symbol, pairs, r, k * STEP)
                            for k in range(3)])


def state_sum(symbol, pairs, r, frame):
    """Rigid and relaxation parts from planar states and H derivatives."""
    def matrix(theta):
        constant, one, two = valence_integrals(symbol, r, theta, frame)
        dense = fci.direct_spin1.pspace(one, two, N_ORB, (pairs, pairs),
                                        np=2000)[1]
        return dense + constant * np.eye(len(dense))

    energies, states = eigh(matrix(0.0))
    ground = states[:, 0]
    moved = {k: matrix(k * STEP) @ ground for k in (-2, -1, 1, 2)}
    rigid = even_curvature(energies[0], ground @ moved[1], ground @ moved[2])
    slope = (8 * (moved[1] - moved[-1]) - (moved[2] - moved[-2])) / (12 * STEP)
    strings = np.asarray(fci.cistring.make_strings(range(N_ORB), pairs))
    filled = (strings >> PZ) & 1
    pz_count = (filled[:, None] + filled[None, :]).ravel()
    # symmetry: no linear term, and coupling only to one-electron-in-pz states
    assert abs(ground @ slope) < 1e-7
    assert np.linalg.norm(slope[pz_count != 1]) < 1e-6
    assert np.linalg.norm(slope) > 1e-2
    coupling = states[:, 1:].T @ slope
    gaps = energies[1:] - energies[0]
    terms = 2 * coupling**2 / gaps
    first = np.flatnonzero(np.abs(coupling) > 1e-5)[0]
    top = np.argmax(terms)
    relaxation = terms.sum()
    strength = np.sum(coupling**2)
    return dict(rigid=rigid, relax=relaxation, strength=strength,
                mean_gap=2 * strength / relaxation, first_gap=gaps[first],
                first_share=terms[first] / relaxation, top_gap=gaps[top],
                top_share=terms[top] / relaxation,
                pz=ground**2 @ pz_count, states=len(energies))


def newton_minimum(energy, start, cycles):
    """Minimum by Newton steps with finite-difference derivatives."""
    x = np.array(start, float)
    size, d = len(x), 0.02
    unit = d * np.eye(size)
    for _ in range(cycles):
        centre = energy(x)
        plus = np.array([energy(x + u) for u in unit])
        minus = np.array([energy(x - u) for u in unit])
        gradient = (plus - minus) / (2 * d)
        hessian = np.diag((plus - 2 * centre + minus) / d**2)
        for i in range(size):
            for j in range(i):
                mixed = energy(x + unit[i] + unit[j])
                hessian[i, j] = hessian[j, i] = (
                    mixed - plus[i] - plus[j] + centre) / d**2
        assert np.linalg.eigvalsh(hessian)[0] > 0
        change = np.clip(-np.linalg.solve(hessian, gradient), -0.2, 0.2)
        x = x + change
    assert np.max(np.abs(change)) < 0.01
    return x, energy(x)


def hartree_fock_energy(symbol, r, theta):
    solver = scf.RHF(build_molecule(symbol, r, theta, "6-31g*"))
    solver.conv_tol = 1e-10
    energy = solver.kernel()
    assert solver.converged
    return energy


def two_state_barrier(part):
    """Barrier formula of the two-state model, checked by minimisation."""
    rigid, relax, gap = part["rigid"], part["relax"], part["mean_gap"]
    force = np.sqrt(part["strength"])

    def lower_level(q):
        pair = np.array([[0.0, force * q], [force * q, gap]])
        return 0.5 * rigid * q**2 + np.linalg.eigvalsh(pair)[0]

    found = minimize_scalar(lower_level, bounds=(0, 2 * force / rigid),
                            method="bounded", options={"xatol": 1e-9})
    formula = gap * (relax - rigid)**2 / (4 * rigid * relax)
    assert abs(formula + found.fun) < 1e-8
    return formula


print("Valence full CI, STO-3G; K in hartree/rad^2")
valence_pairs = {"B": 3, "N": 4, "P": 4}
planar_start = {"B": 2.23, "N": 1.95, "P": 2.62}
planar, parts, other = {}, {}, {}
for x_atom, n_pairs in valence_pairs.items():
    planar[x_atom] = newton_minimum(
        lambda x: ground_energy(x_atom, n_pairs, x[0], 0.0),
        [planar_start[x_atom]], 4)
    r_flat = planar[x_atom][0][0]
    direct = energy_curvature(x_atom, n_pairs, r_flat)
    p = parts[x_atom] = state_sum(x_atom, n_pairs, r_flat, "symmetric")
    q = other[x_atom] = state_sum(x_atom, n_pairs, r_flat, "central first")
    # bent-geometry energies against the planar sum over states, two frames
    assert abs(direct - (p["rigid"] - p["relax"])) < 1e-5
    assert abs(direct - (q["rigid"] - q["relax"])) < 1e-5
    assert abs(p["rigid"] - q["rigid"]) > 1e-3
    assert p["rigid"] > 0
    assert (direct > 0) == (x_atom == "B")
    name = x_atom + "H3"
    print(f"{name} planar r = {r_flat:.4f} bohr; states = {p['states']}")
    print(f"{name} K from bent energies = {direct:.5f}")
    print(f"{name} K from state sum = {p['rigid'] - p['relax']:.5f}")
    print(f"{name} symmetric frame: rigid {p['rigid']:.5f},"
          f" relaxation {p['relax']:.5f}")
    print(f"{name} central-first frame: rigid {q['rigid']:.5f},"
          f" relaxation {q['relax']:.5f}")
    print(f"{name} pz electrons in ground state = {p['pz']:.4f}")
    print(f"{name} lowest coupled state (symmetric frame): gap {p['first_gap']:.4f} hartree,"
          f" share of relaxation {p['first_share']:.3f}")
    print(f"{name} strongest term (symmetric frame): gap {p['top_gap']:.4f} hartree,"
          f" share {p['top_share']:.3f}")
    print(f"{name} symmetric frame: S {p['strength']:.5f} hartree^2/rad^2,"
          f" mean gap {p['mean_gap']:.4f} hartree")

print("K of NH3 after taking one factor from PH3, hartree/rad^2")
for frame_name, table in (("symmetric", parts), ("central-first", other)):
    n, p = table["N"], table["P"]
    swap_rigid = p["rigid"] - n["relax"]
    swap_strength = n["rigid"] - 2 * p["strength"] / n["mean_gap"]
    swap_gap = n["rigid"] - 2 * n["strength"] / p["mean_gap"]
    print(f"{frame_name}: rigid {swap_rigid:.5f}, S {swap_strength:.5f},"
          f" mean gap {swap_gap:.5f}")

# the same nuclei with and without the pair of pz electrons
r_carbon = 2.05
k_cation = energy_curvature("C", 3, r_carbon)
k_anion = energy_curvature("C", 4, r_carbon)
assert k_cation > 0 > k_anion
print(f"CH3+ and CH3- at r = {r_carbon:.2f} bohr:"
      f" K = {k_cation:.5f} and {k_anion:.5f}")

# BH3 stays lowest in the plane also for large bending
r_boron = planar["B"][0][0]
rises = [ground_energy("B", 3, r_boron, t) - planar["B"][1]
         for t in (0.2, 0.4, 0.6)]
assert 0 < rises[0] < rises[1] < rises[2]
print("BH3 energy rise at 0.2, 0.4, 0.6 rad = "
      + ", ".join(f"{e:.5f}" for e in rises) + " hartree")

barriers = {}
for x_atom, start in (("N", [2.02, 0.47]), ("P", [2.68, 0.57])):
    (r_bent, tilt), e_bent = newton_minimum(
        lambda x: ground_energy(x_atom, 4, x[0], x[1]), start, 4)
    barriers[x_atom] = planar[x_atom][1] - e_bent
    h = hydrogen_positions(r_bent, tilt)
    angle = np.degrees(np.arccos(h[0] @ h[1] / r_bent**2))
    name = x_atom + "H3"
    print(f"{name} pyramid: r {r_bent:.4f} bohr, theta {tilt:.4f} rad,"
          f" H-X-H angle {angle:.1f} deg")
    print(f"{name} barrier, full CI = {barriers[x_atom]:.5f} hartree"
          f" = {barriers[x_atom] * KJ_PER_MOL:.1f} kJ/mol")
    print(f"{name} barrier, two-state model (symmetric frame) ="
          f" {two_state_barrier(parts[x_atom]):.5f} hartree")
assert barriers["P"] > barriers["N"] > 0

hf_barriers = {}
for x_atom, flat_start, bent_start in (("N", [1.867], [1.894, 0.375]),
                                       ("P", [2.60], [2.651, 0.547])):
    flat = newton_minimum(
        lambda x: hartree_fock_energy(x_atom, x[0], 0.0), flat_start, 2)
    bent = newton_minimum(
        lambda x: hartree_fock_energy(x_atom, x[0], x[1]), bent_start, 2)
    hf_barriers[x_atom] = flat[1] - bent[1]
    print(f"{x_atom}H3 barrier, RHF/6-31G* = {hf_barriers[x_atom]:.5f} hartree"
          f" = {hf_barriers[x_atom] * KJ_PER_MOL:.1f} kJ/mol")
assert hf_barriers["P"] > hf_barriers["N"] > 0

print("no test failed")
```

Printed output:

```
Valence full CI, STO-3G; K in hartree/rad^2
BH3 planar r = 2.2373 bohr; states = 1225
BH3 K from bent energies = 0.69218
BH3 K from state sum = 0.69218
BH3 symmetric frame: rigid 1.00783, relaxation 0.31565
BH3 central-first frame: rigid 1.65470, relaxation 0.96252
BH3 pz electrons in ground state = 0.0073
BH3 lowest coupled state (symmetric frame): gap 0.5564 hartree, share of relaxation 0.680
BH3 strongest term (symmetric frame): gap 0.5564 hartree, share 0.680
BH3 symmetric frame: S 0.13136 hartree^2/rad^2, mean gap 0.8323 hartree
NH3 planar r = 1.9393 bohr; states = 1225
NH3 K from bent energies = -0.53509
NH3 K from state sum = -0.53509
NH3 symmetric frame: rigid 1.67213, relaxation 2.20722
NH3 central-first frame: rigid 0.48074, relaxation 1.01582
NH3 pz electrons in ground state = 1.9946
NH3 lowest coupled state (symmetric frame): gap 0.4295 hartree, share of relaxation 0.969
NH3 strongest term (symmetric frame): gap 0.4295 hartree, share 0.969
NH3 symmetric frame: S 0.51061 hartree^2/rad^2, mean gap 0.4627 hartree
PH3 planar r = 2.5952 bohr; states = 1225
PH3 K from bent energies = -1.78442
PH3 K from state sum = -1.78442
PH3 symmetric frame: rigid 1.84747, relaxation 3.63190
PH3 central-first frame: rigid 0.44056, relaxation 2.22498
PH3 pz electrons in ground state = 1.9891
PH3 lowest coupled state (symmetric frame): gap 0.2445 hartree, share of relaxation 0.952
PH3 strongest term (symmetric frame): gap 0.2445 hartree, share 0.952
PH3 symmetric frame: S 0.51428 hartree^2/rad^2, mean gap 0.2832 hartree
K of NH3 after taking one factor from PH3, hartree/rad^2
symmetric: rigid -0.35974, S -0.55097, mean gap -1.93383
central-first: rigid -0.57527, S -0.82486, mean gap -1.25042
CH3+ and CH3- at r = 2.05 bohr: K = 0.78309 and -0.66936
BH3 energy rise at 0.2, 0.4, 0.6 rad = 0.01392, 0.05679, 0.13287 hartree
NH3 pyramid: r 2.0264 bohr, theta 0.4857 rad, H-X-H angle 100.0 deg
NH3 barrier, full CI = 0.03048 hartree = 80.0 kJ/mol
NH3 barrier, two-state model (symmetric frame) = 0.00897 hartree
PH3 pyramid: r 2.6791 bohr, theta 0.5896 rad, H-X-H angle 92.1 deg
PH3 barrier, full CI = 0.10665 hartree = 280.0 kJ/mol
PH3 barrier, two-state model (symmetric frame) = 0.03360 hartree
NH3 barrier, RHF/6-31G* = 0.01039 hartree = 27.3 kJ/mol
PH3 barrier, RHF/6-31G* = 0.06032 hartree = 158.4 kJ/mol
no test failed
```
